# Logarithmic interaction of charges in a high-permittivity film in vacuum: a program that tests the result

```python
"""
Result under test: two unit charges inside a film of thickness d and permittivity
eps, with vacuum on both sides, interact at lateral distance rho as
    V_RK = pi/(2 r0) [H0(rho/r0) - Y0(rho/r0)],   r0 = eps d/2,
up to an error of at most
    5/(2 eps^2 rho) + 4/(eps d) sum_m K0((2m+1) pi rho/(2d)),
and for d << rho << r0 this is (1/r0) [ln(2 r0/rho) - gamma].
H0: Struve function, Y0, K0: Bessel functions, gamma: Euler's constant.
z, zs: heights of the two charges above the midplane of the film.
Lengths are in nm and energies in 1/nm (e^2 = 1) until they are printed.
A kernel F(k) means V(rho) = integral of J0(k rho) F(k) over k from 0 to infinity.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.special import j0, jn_zeros, k0, struve, y0

PI = np.pi


def images(zs, eps, d):
    """Weights and heights of the image charges seen from inside the film."""
    beta = (eps - 1) / (eps + 1)
    count = int(35 / -np.log(beta)) + 2
    n = np.arange(-count, count + 1)
    sign = np.where(n % 2 == 0, 1.0, -1.0)
    return beta ** np.abs(n).astype(float) / eps, n * d + sign * zs


def image_energy(rho, z, zs, eps, d):
    weight, height = images(zs, eps, d)
    return np.sum(weight / np.sqrt(rho**2 + (z - height) ** 2))


def image_force(rho, z, zs, eps, d):
    weight, height = images(zs, eps, d)
    return np.sum(weight * rho / (rho**2 + (z - height) ** 2) ** 1.5)


def flux_share(rho, eps, d):
    """Share of a central charge's flux that crosses radius rho inside the film."""
    weight, height = images(0.0, eps, d)
    top, bottom = d / 2 - height, -d / 2 - height
    return eps / 2 * np.sum(weight * (top / np.hypot(rho, top)
                                      - bottom / np.hypot(rho, bottom)))


def keldysh(rho, r0):
    s = rho / r0
    return PI / (2 * r0) * (struve(0, s) - y0(s))


def logarithm(rho, r0):
    return (np.log(2 * r0 / rho) - np.euler_gamma) / r0


def error_bound(rho, eps, d):
    m = np.arange(400)
    return 2.5 / (eps**2 * rho) + 4 / (eps * d) * np.sum(
        k0((2 * m + 1) * PI * rho / (2 * d)))


def film_kernel(k, z, zs, eps, d):
    """Derived kernel, sum of the even and the odd part."""
    a = d / 2
    low, high = sorted((abs(z), abs(zs)))
    outer = np.cosh(k * (a - high)) + np.sinh(k * (a - high)) / eps
    even = np.cosh(k * low) * outer / (np.cosh(k * a) + eps * np.sinh(k * a))
    odd = np.sinh(k * low) * outer / (np.sinh(k * a) + eps * np.cosh(k * a))
    return even + np.sign(z * zs) * odd


def mode_integral(rho, z, zs, eps, d):
    """Derived integral over real transverse wave numbers q."""
    a = d / 2
    centres = PI / d * np.arange(int(40 * d / (PI * rho)) + 2)
    offsets = PI / (2 * d) * np.geomspace(1e-12, 1, 90)
    edges = np.unique(np.concatenate([
        centres, (centres[:, None] + offsets).ravel(),
        (centres[1:, None] - offsets).ravel()]))
    x, w = np.polynomial.legendre.leggauss(12)
    half = np.diff(edges)[:, None] / 2
    q = (edges[:-1, None] + half) + half * x
    c2, s2 = np.cos(q * a) ** 2, np.sin(q * a) ** 2
    density = (np.cos(q * z) * np.cos(q * zs) / (c2 + eps**2 * s2)
               + np.sin(q * z) * np.sin(q * zs) / (s2 + eps**2 * c2))
    return 2 / PI * np.sum(half * w * k0(q * rho) * density)


def hankel(kernel, rho):
    """Direct integral of J0(k rho) F(k), summed between zeros with averaging."""
    edges = np.concatenate([[0.0], jn_zeros(0, 60)]) / rho
    parts = [quad(lambda k: j0(k * rho) * kernel(k), lo, hi, limit=200)[0]
             for lo, hi in zip(edges[:-1], edges[1:])]
    sums = np.cumsum(parts)
    while len(sums) > 1:
        sums = (sums[1:] + sums[:-1]) / 2
    return sums[0]


def central_kernel(k, layers):
    """Midplane charge in a symmetric stack; layers run from the surface inwards
    as (in-plane permittivity, normal permittivity, thickness in the half film)."""
    admittance = 1.0
    for in_plane, normal, thickness in layers:
        g = np.sqrt(in_plane * normal)
        t = np.tanh(k * np.sqrt(in_plane / normal) * thickness)
        admittance = g * (admittance + g * t) / (g + admittance * t)
    return 1 / admittance


def poisson_kernel(k, z, zs, in_plane, normal):
    """Kernel from a finite-difference solution of Poisson's equation along z."""
    h = 0.02
    n = int(round((2.5 + 16 / k) / h))
    mid = h * (np.arange(-n, n) + 0.5)
    ep, en = in_plane(mid), normal(mid)
    bands = np.zeros((3, 2 * n - 1))
    bands[1] = (en[:-1] + en[1:]) / h + k**2 * h * (ep[:-1] + ep[1:]) / 2
    bands[0, 1:] = -en[1:-1] / h
    bands[2, :-1] = -en[1:-1] / h
    source = np.zeros(2 * n - 1)
    source[n + int(round(zs / h)) - 1] = 4 * PI
    field = solve_banded((1, 1), bands, source)
    return k / (2 * PI) * field[n + int(round(z / h)) - 1]


def log_window(eps, d):
    """Range of rho where the central force is 1/(r0 rho) within 10 percent."""
    r0 = eps * d / 2
    rho = np.geomspace(0.2 * d, r0, 1500)
    ratio = np.array([image_force(r, 0, 0, eps, d) for r in rho]) * r0 * rho
    inside = np.flatnonzero(np.abs(ratio - 1) < 0.1)
    assert len(inside) > 1 and np.all(np.diff(inside) == 1)
    return rho[inside[0]], rho[inside[-1]]


# Example parameters (round values) and rough inputs for the neglected effects
d, eps, temperature, rho_ref = 5.0, 100.0, 300.0, 20.0
eps_aln, rho_aln = 9.0, 15.0
skin, eps_skin = 0.4, 10.0
eps_normal, eps_fast = 50.0, 5.0
carriers_cm2 = 1e10
field_nonlinear, field_breakdown = 0.1, 1.0      # MV/cm
r0 = eps * d / 2
coulomb = const.e / (4 * PI * const.epsilon_0) * 1e9     # eV nm
mev = 1000 * coulomb
kT = const.k * temperature / const.e                    # eV
carriers = carriers_cm2 * 1e-14                         # per nm^2
k_screen = 2 * PI * coulomb * carriers / kT             # per nm

# Kernel against Poisson's equation
film = lambda z: np.where(np.abs(z) < d / 2, eps, 1.0)
for k in (0.1, 0.4, 1.0):
    for z, zs in ((0, 0), (1.0, -2.0), (2.0, 1.0), (2.5, 2.5)):
        numeric = poisson_kernel(k, z, zs, film, film)
        assert abs(film_kernel(k, z, zs, eps, d) / numeric - 1) < 5e-4

# Mode integral against the sum over image charges
for e_test in (3.0, 20.0, 100.0):
    for r in (2.5, 5.0, 20.0, 300.0):
        for z, zs in ((0, 0), (1.0, -2.0), (2.5, 2.5), (2.5, -2.5)):
            exact = image_energy(r, z, zs, e_test, d)
            assert abs(mode_integral(r, z, zs, e_test, d) / exact - 1) < 1e-7

# Closed form against its defining integral
for r in (5.0, 20.0, 250.0, 1000.0):
    direct = hankel(lambda k: 1 / (1 + k * r0), r)
    assert abs(keldysh(r, r0) / direct - 1) < 1e-6

# Uniform error bound, over permittivity, distance and both heights
worst = 0.0
for e_test in (2.0, 9.0, 100.0, 1000.0):
    for r in d * np.array([0.3, 0.6, 1, 2, 4, 10, 50, 300]):
        for z in (-d / 2, 0.0, 0.3 * d, d / 2):
            for zs in (0.0, 0.2 * d, d / 2):
                gap = abs(image_energy(r, z, zs, e_test, d)
                          - keldysh(r, e_test * d / 2))
                worst = max(worst, gap / error_bound(r, e_test, d))
assert worst < 1

# Logarithm, its force, and the far field
s = np.geomspace(1e-3, 10, 200)
rest = keldysh(s, 1.0) - logarithm(s, 1.0)
assert np.all(rest > 0) and np.all(rest < s)
slope_force = (keldysh(s * 0.9999, 1.0) - keldysh(s * 1.0001, 1.0)) / (2e-4 * s)
assert np.all(1 / s - slope_force > 0) and np.all(1 / s - slope_force < 1)
far = np.geomspace(2, 30, 50)
assert np.all(keldysh(far, 1.0) < 1 / far)
assert np.all(keldysh(far, 1.0) > 1 / far - 1 / far**3)

# Flux held in the film explains the force
for r in (10.0, 20.0, 100.0, 250.0):
    force = (keldysh(r * 0.9999, r0) - keldysh(r * 1.0001, r0)) / (2e-4 * r)
    share = flux_share(r, eps, d)
    assert abs(share - r0 * r * force) < 0.01
    assert 1 - r / r0 < share < 1

# Kernels used for the neglected effects, against Poisson's equation
skin_stack = [(eps_skin, eps_skin, skin), (eps, eps, d / 2 - skin)]
uniaxial = [(eps, eps_normal, d / 2)]
skinned = lambda z: np.where(np.abs(z) < d / 2 - skin, eps,
                             np.where(np.abs(z) < d / 2, eps_skin, 1.0))
normal_film = lambda z: np.where(np.abs(z) < d / 2, eps_normal, 1.0)
for k in (0.1, 0.5):
    numeric = poisson_kernel(k, 0, 0, skinned, skinned)
    assert abs(central_kernel(k, skin_stack) / numeric - 1) < 5e-4
    numeric = poisson_kernel(k, 0, 0, film, normal_film)
    assert abs(central_kernel(k, uniaxial) / numeric - 1) < 5e-4
screened = lambda k: k / (k + r0 * k**2 + k_screen)
for k in (0.02, 0.05):
    loaded = lambda z: film(z) + np.where(np.abs(z) < d / 2,
                                          2 * k_screen / (d * k**2), 0.0)
    assert abs(screened(k) / poisson_kernel(k, 0, 0, loaded, film) - 1) < 0.01
plain = hankel(lambda k: central_kernel(k, [(eps, eps, d / 2)]), rho_ref)
base = image_energy(rho_ref, 0, 0, eps, d)
assert abs(plain / base - 1) < 1e-5

# Printed numbers
print(f"film thickness d = {d:.1f} nm, permittivity = {eps:.0f}")
print(f"length r0 = {r0:.1f} nm, r0/d = {r0 / d:.1f}")
print(f"e^2/(4 pi eps0) = {coulomb:.5f} eV nm")
print(f"energy scale e^2/(4 pi eps0 r0) = {mev / r0:.3f} meV")
print(f"same scale in hartree = "
      f"{coulomb / r0 / const.value('Hartree energy in eV'):.4e}")
print("midplane charges: rho (nm), then exact, Rytova-Keldysh, log (meV)")
for r in (2, 5, 10, 20, 50, 100, 250, 1000, 5000):
    print(f"  {r:5d} {mev * image_energy(r, 0, 0, eps, d):9.4f}"
          f" {mev * keldysh(r, r0):9.4f} {mev * logarithm(r, r0):9.4f}")
print(f"reference distance = {rho_ref:.0f} nm, s = {rho_ref / r0:.3f}")
print(f"  vacuum Coulomb energy there = {mev / rho_ref:.3f} meV")
print(f"  bulk Coulomb energy there = {mev / (eps * rho_ref):.4f} meV")
print(f"  error bound there = {mev * error_bound(rho_ref, eps, d):.4f} meV")
print(f"  actual error, midplane = {mev * (base - keldysh(rho_ref, r0)):.5f} meV")
for r in (5.0, rho_ref):
    same = mev * image_energy(r, d / 2, d / 2, eps, d)
    cross = mev * image_energy(r, d / 2, -d / 2, eps, d)
    print(f"rho {r:.0f} nm: same surface {same:.4f}, opposite {cross:.4f} meV")
print(f"largest error/bound over all tested cases = {worst:.3f}")
for r in (20.0, 100.0, 250.0, 1000.0):
    print(f"flux share inside film at {r:.0f} nm = {flux_share(r, eps, d):.4f}")
low, high = log_window(eps, d)
print(f"force logarithmic within 10%: {low:.2f} to {high:.2f} nm")
r0_aln = eps_aln * d / 2
print(f"AlN film, rough permittivity {eps_aln:.0f}: r0 = {r0_aln:.1f} nm")
low, high = log_window(eps_aln, d)
print(f"  force logarithmic within 10%: {low:.2f} to {high:.2f} nm")
print(f"  at {rho_aln:.0f} nm exact = "
      f"{mev * image_energy(rho_aln, 0, 0, eps_aln, d):.3f} meV")
print(f"  Rytova-Keldysh = {mev * keldysh(rho_aln, r0_aln):.3f} meV, "
      f"log = {mev * logarithm(rho_aln, r0_aln):.3f} meV")
print(f"neglected effects, midplane energy at {rho_ref:.0f} nm:")
print(f"  model as stated: {mev * base:.3f} meV")
value = mev * hankel(lambda k: central_kernel(k, skin_stack), rho_ref)
print(f"  two {skin} nm skins of permittivity {eps_skin:.0f}: {value:.3f} meV")
value = mev * hankel(lambda k: central_kernel(k, uniaxial), rho_ref)
print(f"  normal permittivity {eps_normal:.0f}: {value:.3f} meV")
value = mev * image_energy(rho_ref, 0, 0, eps_fast, d)
print(f"  fast charges, permittivity {eps_fast:.0f}: {value:.3f} meV")
value = mev * hankel(screened, rho_ref)
print(f"  mobile carriers {carriers_cm2:.0e} cm^-2: {value:.3f} meV")
print(f"  their screening length = {np.sqrt(r0 / k_screen):.1f} nm")
onset = kT / (2 * PI * coulomb * r0) * 1e14
print(f"  carrier density that screens at r0 = {onset:.2e} cm^-2")
states = const.m_e * const.k * temperature / (PI * const.hbar**2) * 1e-4
print(f"  density/(free-mass 2D states within kT) = {carriers_cm2 / states:.1e}")
for name, field in (("nonlinear", field_nonlinear), ("breakdown", field_breakdown)):
    radius = np.sqrt(coulomb / (eps * field / 10))
    print(f"  rough {name} field {field} MV/cm reached at {radius:.2f} nm")
field = 10 * coulomb * image_force(rho_ref, 0, 0, eps, d)
print(f"  field of one charge at {rho_ref:.0f} nm = {field:.5f} MV/cm")
print(f"  thermal energy at {temperature:.0f} K = {1000 * kT:.2f} meV")
print("OK")
```

It prints:

```
film thickness d = 5.0 nm, permittivity = 100
length r0 = 250.0 nm, r0/d = 50.0
e^2/(4 pi eps0) = 1.43996 eV nm
energy scale e^2/(4 pi eps0 r0) = 5.760 meV
same scale in hartree = 2.1167e-04
midplane charges: rho (nm), then exact, Rytova-Keldysh, log (meV)
      2   29.3004   28.5237   28.4782
      5   23.3334   23.3127   23.2004
     10   19.4331   19.4284   19.2080
     20   15.6447   15.6425   15.2156
     50   10.9290   10.9282    9.9379
    100    7.7466    7.7463    5.9455
    250    4.3465    4.3464    0.6677
   1000    1.3748    1.3748   -7.3171
   5000    0.2873    0.2873  -16.5872
reference distance = 20 nm, s = 0.080
  vacuum Coulomb energy there = 71.998 meV
  bulk Coulomb energy there = 0.7200 meV
  error bound there = 0.0286 meV
  actual error, midplane = 0.00223 meV
rho 5 nm: same surface 23.6506, opposite 22.9632 meV
rho 20 nm: same surface 15.6392, opposite 15.6390 meV
largest error/bound over all tested cases = 0.492
flux share inside film at 20 nm = 0.9304
flux share inside film at 100 nm = 0.7401
flux share inside film at 250 nm = 0.5389
flux share inside film at 1000 nm = 0.2211
force logarithmic within 10%: 3.13 to 30.07 nm
AlN film, rough permittivity 9: r0 = 22.5 nm
  force logarithmic within 10%: 2.76 to 4.39 nm
  at 15 nm exact = 63.770 meV
  Rytova-Keldysh = 63.539 meV, log = 33.369 meV
neglected effects, midplane energy at 20 nm:
  model as stated: 15.645 meV
  two 0.4 nm skins of permittivity 10: 17.310 meV
  normal permittivity 50: 15.647 meV
  fast charges, permittivity 5: 61.224 meV
  mobile carriers 1e+10 cm^-2: 8.178 meV
  their screening length = 84.5 nm
  carrier density that screens at r0 = 1.14e+09 cm^-2
  density/(free-mass 2D states within kT) = 9.3e-04
  rough nonlinear field 0.1 MV/cm reached at 1.20 nm
  rough breakdown field 1.0 MV/cm reached at 0.38 nm
  field of one charge at 20 nm = 0.00268 MV/cm
  thermal energy at 300 K = 25.85 meV
OK
```
